# Threshold recovery with log-uniform, equal capture and emission times: test program

```python
"""Result under test: for traps whose capture time under stress equals their
emission time under recovery (both tau), spread uniformly in ln(tau), the
threshold shift left after stress ts and recovery tr is A*ln(1 + ts/tr),
provided tau_min << tr and ts + tr << tau_max.
A = q*D*kT/C: shift per unit ln(tau); D: traps per area and barrier energy;
C: gate capacitance per area; tau = tau0*exp(E/kT), E: barrier energy.
Example: amorphous In-Ga-Zn-O transistor on SiO2, round model parameters."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.special import exp1, gamma

q = sc.e
k_ev = sc.k / sc.e
euler = np.euler_gamma

# Example inputs
thickness = 100e-9          # m
eps_r = 3.9
overdrive = 20.0            # V
temp = 333.0                # K
ts = 3600.0                 # s
tau0 = 1e-13                # s
e_min, e_max = 0.6, 1.3     # eV
density = 4e15              # 1/(m^2 eV)

kt = k_ev * temp
cap = eps_r * sc.epsilon_0 / thickness
volt_per_ev = q * density / cap
A = volt_per_ev * kt
tau_min = tau0 * np.exp(e_min / kt)
tau_max = tau0 * np.exp(e_max / kt)
log_span = np.log(tau_max / tau_min)


def remaining(t_stress, t_rec, lo=tau_min, hi=tau_max, ratio=1.0,
              extra_rate=0.0, alpha=0.0):
    """Quadrature over ln(tau) of the occupancy left, in units of A."""
    y = np.linspace(np.log(lo), np.log(hi), 60001)
    tau = np.exp(y)
    filled = -np.expm1(-t_stress / tau)
    kept = np.exp(-t_rec * (1 / (ratio * tau) + extra_rate))
    return simpson(filled * kept * (tau / t_stress)**alpha, x=y)


# Event counting: each trap draws its own random capture and emission time
rng = np.random.default_rng(7)
n_traps = 3_000_000
tau_s = tau0 * np.exp(rng.uniform(e_min, e_max, n_traps) / kt)
captured = rng.exponential(size=n_traps) * tau_s < ts
emission = rng.exponential(size=n_traps) * tau_s
mc = {}
for tr in (10.0, 100.0, 3600.0):
    frac = np.mean(captured & (emission > tr))
    sigma = np.sqrt(frac * (1 - frac) / n_traps)
    law = np.log1p(ts / tr)
    # five standard errors plus the bound on the finite-window deficit
    assert abs(frac - law / log_span) < 5 * sigma + ts / tau_max / log_span
    mc[tr] = (A * frac * log_span, A * sigma * log_span)

# Finite-window formula, logarithm and bounds on its error
rec_times = (1.0, 10.0, 100.0, 1000.0, 3600.0, 1e4, 1e5)
table = []
for tr in rec_times:
    num = remaining(ts, tr)
    window = (exp1(tr / tau_max) - exp1((ts + tr) / tau_max)
              - exp1(tr / tau_min) + exp1((ts + tr) / tau_min))
    assert abs(num - window) < 1e-7
    law = np.log1p(ts / tr)
    bound = ts / tau_max + exp1(tr / tau_min)
    assert -1e-7 < law - num < bound + 1e-7
    table.append((tr, A * num, A * law))
# the lower edge matters once tr is comparable with tau_min
tr_fast = tau_min
fast_deficit = np.log1p(ts / tr_fast) - remaining(ts, tr_fast)
assert 0 < fast_deficit < ts / tau_max + exp1(1.0) + 1e-7

# Early loss per decade and late inverse-time tail
decade_drop = remaining(ts, 1.0) - remaining(ts, 10.0)
assert abs(decade_drop - np.log(10)) < 10 / ts + 1e-6
late = remaining(ts, 1e5)
assert abs(late / (ts / 1e5) - 1) < 0.5 * ts / 1e5 + 1e5 / tau_max

# End of stress and half-recovery time
start = remaining(ts, 0.0)
start_law = np.log(ts / tau_min) + euler
assert abs(start - start_law) < 1.01 * ts / tau_max
t_half = ts / np.expm1(start_law / 2)
assert abs(remaining(ts, t_half) / start - 0.5) < 1e-3

# Two-state rate equation with back-transitions; bias flips asymmetry eps
eps = 0.1                   # eV
b = np.exp(-eps / kt)
up = np.array([[-1.0, b], [1.0, -b]])
down = np.array([[-b, 1.0], [b, -1.0]])
p_start = np.array([1.0, b]) / (1 + b)
y_grid = np.linspace(np.log(10.0), np.log(1e10), 401)
change = []
for tau in np.exp(y_grid):
    p_end = expm(down * ts / tau) @ expm(up * ts / tau) @ p_start
    change.append(p_end[1] - p_start[1])
two_state = simpson(change, x=y_grid)
back_factor = np.tanh(eps / (2 * kt))
assert abs(two_state - back_factor * np.log(2)) < 1e-5

# Unequal times, light in recovery, and a sloping barrier density
wide = dict(lo=1e-4, hi=1e22)
ratio = 10.0
unequal = remaining(ts, ts, ratio=ratio, **wide)
assert abs(unequal - np.log1p(ratio)) < 1e-6
k_light = 1e-4              # 1/s
lit = remaining(ts, ts, extra_rate=k_light, **wide)
assert abs(lit - np.exp(-k_light * ts) * np.log(2)) < 1e-6
e_scale = 0.3               # eV
alpha = kt / e_scale
sloped = {}
for tr in (1.0, 3600.0):
    sloped[tr] = remaining(ts, tr, alpha=alpha, **wide)
    formula = -gamma(-alpha) * ((1 + tr / ts)**alpha - (tr / ts)**alpha)
    assert abs(sloped[tr] - formula) < 1e-6

# Recovery at a different temperature from the stress
temp_rec = 300.0
kt_rec = k_ev * temp_rec
e_grid = np.linspace(e_min, e_max, 40001)
cool = simpson(-np.expm1(-ts / (tau0 * np.exp(e_grid / kt)))
               * np.exp(-ts / (tau0 * np.exp(e_grid / kt_rec))), x=e_grid)
front_s = kt * (np.log(ts / tau0) + euler)
front_r = kt_rec * (np.log(ts / tau0) + euler)
# fronts a few kT apart overlap slightly, hence two percent
assert abs(cool / (front_s - front_r) - 1) < 0.02

# Fowler-Nordheim injection through the gate oxide
field = overdrive / thickness
barrier, mass = 3.0, 0.42   # eV, electron masses; rough values for SiO2
m_ox = mass * sc.m_e
fn_exp = 4 * np.sqrt(2 * m_ox) * (barrier * q)**1.5 / (3 * q * sc.hbar * field)
x_exit = barrier / field
wkb = 2 * x_exit * quad(lambda s: np.sqrt(2 * m_ox * q * barrier * (1 - s))
                        / sc.hbar, 0, 1)[0]
assert abs(wkb / fn_exp - 1) < 1e-6
j_fn = q**3 * field**2 / (8 * np.pi * sc.h * barrier * q * mass)
j_fn *= np.exp(-fn_exp)
injected = j_fn * ts / q * 1e-4
trap_depth = 2e-9           # m, rough
breakdown = 10.0            # MV/cm, rough

print(f"SiO2 thickness: {thickness*1e9:.0f} nm, eps_r {eps_r}")
print(f"gate capacitance: {cap*1e5:.2f} nF/cm2")
print(f"overdrive: {overdrive:.0f} V; stress time: {ts:.0f} s")
print(f"temperature: {temp:.0f} K; kT: {kt*1e3:.2f} meV")
print(f"tau0: {tau0:.0e} s; barriers: {e_min} to {e_max} eV")
print(f"barrier density D: {density*1e-4:.1e} 1/(cm2 eV)")
print(f"tau_min: {tau_min:.3e} s; tau_max: {tau_max:.3e} s")
print(f"ln(tau_max/tau_min): {log_span:.2f}")
print(f"A: {A*1e3:.2f} mV per unit ln(tau)")
print(f"A*ln(10): {A*np.log(10)*1e3:.1f} mV per decade")
print(f"computed drop from 1 s to 10 s: {A*decade_drop*1e3:.1f} mV")
print(f"shift at end of stress, quadrature: {A*start*1e3:.1f} mV")
print(f"shift at end of stress, formula: {A*start_law*1e3:.1f} mV")
print(f"half-recovery time: {t_half:.3f} s")
print("remaining shift: recovery time, quadrature, logarithm")
for tr, num, law in table:
    print(f"  {tr:8.0f} s  {num*1e3:8.3f} mV  {law*1e3:8.3f} mV")
print(f"event counting, number of traps: {n_traps}")
for tr, (val, err) in mc.items():
    print(f"  {tr:6.0f} s: {val*1e3:.2f} mV, std error {err*1e3:.2f} mV")
print(f"bound on deficit for tr >> tau_min, A*ts/tau_max: {A*ts/tau_max*1e3:.4f} mV")
print(f"deficit at tr = tau_min: {A*fast_deficit*1e3:.2f} mV")
print("effects at tr = ts or the time given; tau_max lifted except in cooling")
print(f"back-transition factor, eps {eps} eV: {back_factor:.4f}")
print(f"two-state rate equation: {A*two_state*1e3:.2f} mV")
print(f"emission time {ratio:.0f} x capture time: {A*unequal*1e3:.1f} mV")
print(f"light, extra rate {k_light:.0e} 1/s: {A*lit*1e3:.2f} mV")
print(f"density slope: scale {e_scale} eV, alpha {alpha:.4f}")
for tr, val in sloped.items():
    print(f"  sloping density, {tr:.0f} s: {A*val*1e3:.2f} mV")
print(f"recovery at {temp_rec:.0f} K: {volt_per_ev*cool*1e3:.1f} mV")
print(f"  front formula: {volt_per_ev*(front_s-front_r)*1e3:.1f} mV")
print(f"stress front: {front_s:.3f} eV; 300 K front: {front_r:.3f} eV")
print(f"end shift / overdrive: {100*A*start/overdrive:.2f} %")
print(f"trap depth {trap_depth*1e9:.0f} nm / oxide: "
      f"{100*trap_depth/thickness:.1f} %")
print(f"oxide field: {field*1e-8:.1f} MV/cm; rough breakdown: "
      f"{breakdown:.0f} MV/cm")
print(f"tunnel barrier (rough): {barrier} eV, mass {mass} m_e")
print(f"Fowler-Nordheim exponent: {fn_exp:.1f}")
print(f"electrons injected in stress: {injected:.1e} 1/cm2")
print("tests ok")
```

Running it gives:

```
SiO2 thickness: 100 nm, eps_r 3.9
gate capacitance: 34.53 nF/cm2
overdrive: 20 V; stress time: 3600 s
temperature: 333 K; kT: 28.70 meV
tau0: 1e-13 s; barriers: 0.6 to 1.3 eV
barrier density D: 4.0e+11 1/(cm2 eV)
tau_min: 1.204e-04 s; tau_max: 4.729e+06 s
ln(tau_max/tau_min): 24.39
A: 53.26 mV per unit ln(tau)
A*ln(10): 122.6 mV per decade
computed drop from 1 s to 10 s: 122.5 mV
shift at end of stress, quadrature: 947.4 mV
shift at end of stress, formula: 947.5 mV
half-recovery time: 0.493 s
remaining shift: recovery time, quadrature, logarithm
         1 s   436.077 mV   436.117 mV
        10 s   313.582 mV   313.622 mV
       100 s   192.265 mV   192.306 mV
      1000 s    81.232 mV    81.273 mV
      3600 s    36.874 mV    36.915 mV
     10000 s    16.335 mV    16.376 mV
    100000 s     1.843 mV     1.884 mV
event counting, number of traps: 3000000
      10 s: 313.71 mV, std error 0.32 mV
     100 s: 192.44 mV, std error 0.27 mV
    3600 s: 36.91 mV, std error 0.12 mV
bound on deficit for tr >> tau_min, A*ts/tau_max: 0.0405 mV
deficit at tr = tau_min: 11.72 mV
effects at tr = ts or the time given; tau_max lifted except in cooling
back-transition factor, eps 0.1 eV: 0.9405
two-state rate equation: 34.72 mV
emission time 10 x capture time: 127.7 mV
light, extra rate 1e-04 1/s: 25.75 mV
density slope: scale 0.3 eV, alpha 0.0957
  sloping density, 1 s: 322.09 mV
  sloping density, 3600 s: 40.65 mV
recovery at 300 K: 205.0 mV
  front formula: 204.2 mV
stress front: 1.111 eV; 300 K front: 1.000 eV
end shift / overdrive: 4.74 %
trap depth 2 nm / oxide: 2.0 %
oxide field: 2.0 MV/cm; rough breakdown: 10 MV/cm
tunnel barrier (rough): 3.0 eV, mass 0.42 m_e
Fowler-Nordheim exponent: 115.0
electrons injected in stress: 1.2e-21 1/cm2
tests ok
```
